# Thermal damping of persistent-current harmonics at fixed chemical potential

A calculation of the persistent current in a ring at finite temperature can sum thermally occupied levels at every flux, or compute the zero-temperature harmonics once and multiply each by a number. The second way is faster and also tells how many harmonics to keep. It is justified for a clean ring at fixed chemical potential, when the electron phase is nearly linear in energy over the thermal window. At fixed electron number the multiplier is different. The ensemble must therefore be chosen before the factor is coded.

## Model and result

Non-interacting electrons of charge \(-e\), with \(e>0\), and effective mass \(m\) move in one channel of circumference \(L\). A flux \(\Phi\) threads the ring. With tangential vector potential \(\Phi/L\), the Hamiltonian is \((p+e\Phi/L)^2/2m\). Single-valued waves have \(p=2\pi\hbar n/L\), so the levels are

\[
E_n=\frac{\hbar^2k_n^2}{2m},\qquad k_n=\frac{2\pi}{L}(n+\phi),\qquad \phi=\frac{e\Phi}{h}.
\]

The temperature \(T\) and chemical potential \(\mu>0\) are held fixed while the flux changes. Write \(I=\sum_{l\ge1}I_l\sin(2\pi l\phi)\), and let \(k_F\) and \(v=\hbar k_F/m\) be the wave number and velocity at energy \(\mu\). Per spin, to leading order,

\[
I_l(T)=A_l\cos(lk_FL)\,\frac{x}{\sinh x},\quad
A_l=\frac{2ev}{\pi lL},\quad x=\frac{\pi l k_BTL}{\hbar v}.
\]

The conditions are \(k_FL\gg1\), \(k_BT\ll\mu\) and \(x\pi k_BT/(4\mu)\ll1\). Errors are best measured against the envelope \(A_l\): where the cosine vanishes, the ratio \(I_l(T)/I_l(0)\) says nothing about the damping.

## From levels to harmonics

The grand potential is \(\Omega=-k_BT\sum_n\ln[1+e^{(\mu-E_n)/k_BT}]\). Its flux derivative is \(\sum_n f(E_n)\,dE_n/d\Phi\), where \(f\) is the Fermi function. Since \(dk_n/d\Phi=(2\pi/L)(e/h)=e/(\hbar L)\), each level has \(dE_n/d\Phi=\hbar v_n\,e/(\hbar L)=ev_n/L\). Hence

\[
I=-\frac{\partial\Omega}{\partial\Phi}=-\frac eL\sum_n v_nf(E_n).
\]

This has the form \(\sum_n g(n+\phi)\), which is periodic in \(\phi\). Its Fourier coefficient is an integral over one period of a sum of shifted copies, and therefore one integral over the whole line:

\[
c_l=\int_{-\infty}^{\infty}g(y)e^{-2\pi ily}dy=-iS_l,\qquad
S_l=\int_{-\infty}^{\infty}g(y)\sin(2\pi ly)\,dy.
\]

The cosine part is absent because \(g\) is odd: \(v\) changes sign with \(k\), while \(f\) does not. The terms \(l\) and \(-l\) add to \(-iS_l(e^{2\pi il\phi}-e^{-2\pi il\phi})=2S_l\sin(2\pi l\phi)\), so \(I_l=2S_l\). With \(y=kL/2\pi\),

\[
I_l=-\frac e\pi\int_{-\infty}^{\infty}v f\sin(lkL)\,dk
=-\frac{2e}{\pi\hbar}\int_0^\infty f(E)\sin[lk(E)L]\,dE .
\]

The last form uses the evenness of the integrand and \(v\,dk=dE/\hbar\).

At \(T=0\) the integral stops at \(k_F\). Integration by parts gives

\[
\int_0^{k_F}k\sin(lkL)dk=-\frac{k_F\cos(lk_FL)}{lL}+\frac{\sin(lk_FL)}{(lL)^2}.
\]

Multiplication by \(-2e\hbar/(\pi m)\) yields

\[
I_l(0)=A_l\left[\cos(lk_FL)-\frac{\sin(lk_FL)}{lk_FL}\right].
\]

The second term is dropped when \(k_FL\gg1\).

## Thermal average

A Fermi function is a weighted set of sharp steps. Let

\[
w(\varepsilon)=-\frac{d}{d\varepsilon}\frac1{e^{\varepsilon/k_BT}+1}
=\frac1{4k_BT\cosh^2(\varepsilon/2k_BT)} .
\]

Integrating \(w(\mu'-\mu)\) over all \(\mu'>E\) returns \(f(E)\). Since \(I_l\) is linear in \(f\),

\[
I_l(T,\mu)=\int d\mu'\,w(\mu'-\mu)\,I_l(0,\mu').
\]

Near \(\mu\), put \(k(\mu+\varepsilon)\simeq k_F+\varepsilon/(\hbar v)\) in the cosine and keep the slowly varying \(A_l\) at its value at \(\mu\). With \(t=lL/(\hbar v)\),

\[
\cos(lk_FL+\varepsilon t)=\cos(lk_FL)\cos\varepsilon t-\sin(lk_FL)\sin\varepsilon t .
\]

The last term averages to zero because \(w\) is even. What remains is, with \(s=\varepsilon/k_BT\) and \(b=k_BTt\),

\[
K(b)=\int_{-\infty}^{\infty}\frac{e^{ibs}}{4\cosh^2(s/2)}\,ds .
\]

Close a rectangle between the real axis and the line \(\operatorname{Im}s=2\pi\). The denominator repeats after \(2\pi i\), while the exponential acquires \(e^{-2\pi b}\). The short sides vanish at infinity, so the contour integral is \((1-e^{-2\pi b})K\). The enclosed pole is at \(s=i\pi\). Setting \(s=i\pi+u\) gives \(4\cosh^2(s/2)=-4\sinh^2(u/2)\simeq-u^2\), with a relative correction of order \(u^2\). The numerator is \(e^{-\pi b}(1+ibu+\cdots)\), so the residue is \(-ibe^{-\pi b}\). Therefore

\[
K(b)=\frac{2\pi b\,e^{-\pi b}}{1-e^{-2\pi b}}=\frac{\pi b}{\sinh\pi b}.
\]

Since \(\pi b=\pi k_BTlL/(\hbar v)=x\), this is the stated factor.

An electron that winds \(l\) times collects the phase \(lkL\). Different energies in the thermal window collect different phases, and their contributions cancel. No inelastic scattering enters. For \(x\ll1\) the factor is \(1-x^2/6\); for \(x\gg1\) it is \(2xe^{-x}\).

## A second derivation and the leading correction

The linearization can be tested by evaluating the parabolic integral with residues. Write

\[
I_l=-\frac e\pi\operatorname{Im}\int_{-\infty}^{\infty}v f e^{ilkL}dk
\]

and close the contour in the upper half plane, with arcs passing between the poles. On the arcs either \(f\) decays, or \(f\) tends to one and the exponential decays. The poles lie at \(E=\mu\pm i\omega_p\), where \(\omega_p=(2p+1)\pi k_BT\) and \(p=0,1,2,\ldots\). In the upper half plane they are \(\kappa_p=\sqrt{2m(\mu+i\omega_p)}/\hbar\) and \(-\kappa_p^*\). Near a pole \(f\simeq-k_BT/(E-E_p)\) and \(E-E_p\simeq\hbar v_p(k-k_p)\), so the residue of \(vf\) is \(-k_BT/\hbar\). The two exponentials are complex conjugates, and hence

\[
I_l=\frac{4ek_BT}{\hbar}\sum_{p\ge0}\operatorname{Re}e^{il\kappa_pL}.
\]

Expanding the square root and using \(\hbar v=2\mu/k_F\),

\[
\kappa_p=k_F+\frac{i\omega_p}{\hbar v}+\frac{\omega_p^2}{4\mu\hbar v}+\cdots .
\]

The first two terms give \(\cos(lk_FL)\sum_pe^{-(2p+1)x}=\cos(lk_FL)/(2\sinh x)\). Since \(k_BT/\hbar=xv/(\pi lL)\), the main result follows again.

The third term shifts the phase of term \(p\) by \((2p+1)^2\beta\), with

\[
\beta=\frac{x\pi k_BT}{4\mu}=\frac{x^2}{2lk_FL}.
\]

To first order the cosine changes by \(-(2p+1)^2\beta\sin(lk_FL)\). The required sum is a second derivative:

\[
\sum_p(2p+1)^2e^{-(2p+1)x}=\frac{d^2}{dx^2}\frac1{2\sinh x}
=\frac{1+\cosh^2x}{2\sinh^3x}.
\]

With \(4ek_BT/\hbar=2xA_l\), the correction is

\[
\delta I_l=-A_l\frac{\sin(lk_FL)}{lk_FL}\,
\frac{x^3(1+\cosh^2x)}{2\sinh^3x}.
\]

As \(x\to0\) the last fraction tends to one, which recovers the sine term found at zero temperature. For large \(x\) the correction relative to the main term tends to \(-\beta\tan(lk_FL)\). This is why a small \(k_BT/\mu\) alone is not enough: a long ring makes \(x\), and with it the phase error, larger.

## Fixed electron number

Consider spinless electrons with an odd number \(N\) held fixed. Shifting all occupied integers by \(j\) moves \(j\) electrons from one Fermi point to the other. Summing \((n+j+\phi)^2\) over a symmetric filled set gives a constant plus \(N(j+\phi)^2\). With \(v=\pi\hbar N/(mL)\), the flux-dependent energy is

\[
\frac{2\pi^2\hbar^2N}{mL^2}(j+\phi)^2=\frac{2\pi\hbar v}{L}(j+\phi)^2 .
\]

In the linearized spectrum, particle-hole excitations at each Fermi point cost the same for every \(j\) and \(\phi\), so they factor out of the partition function. Let \(x_1\) be \(x\) at \(l=1\). The remaining factor is a sum of Gaussians, which Poisson summation converts:

\[
\sum_je^{-2\pi^2(j+\phi)^2/x_1}\propto\sum_rq^{r^2}e^{2\pi ir\phi},\qquad q=e^{-x_1/2}.
\]

The logarithm is simple once this sum is a product. Define

\[
P(z)=\prod_{n\ge1}(1+q^{2n-1}z)(1+q^{2n-1}/z).
\]

Replacing \(z\) by \(q^2z\) removes the factor \(1+qz\) and adds \(1+1/(qz)\), so \(qzP(q^2z)=P(z)\). The Laurent coefficients then obey \(c_{r+1}=q^{2r+1}c_r\), or \(c_r=c_0q^{r^2}\). The sum is thus proportional to \(P(e^{2\pi i\phi})\), with a factor independent of flux. Expanding each logarithm, the coefficient of \(\cos(2\pi l\phi)\) in \(\ln P\) is

\[
\frac{2(-1)^{l+1}}l\sum_{n\ge1}q^{l(2n-1)}=\frac{(-1)^{l+1}}{l\sinh(x/2)} .
\]

The free energy is \(-k_BT\) times the logarithm, and \(-\partial/\partial\Phi\) turns \(\cos(2\pi l\phi)\) into \((le/\hbar)\sin(2\pi l\phi)\). Therefore

\[
I_l^{(N)}=(-1)^l\frac{ek_BT}{\hbar\sinh(x/2)}
=(-1)^lA_l\frac{x/2}{\sinh(x/2)} .
\]

For even \(N\) the filled set is centred half a step away, so \(\phi\) shifts by \(1/2\) and the sign \((-1)^l\) disappears. At large \(x\) this factor is \(xe^{-x/2}\), against \(2xe^{-x}\) at fixed \(\mu\).

## Implementation

At fixed \(\mu\) the channels are independent. (At fixed total number they share electrons, and the single-channel factor cannot simply be applied to each.) For each channel, find \(v\) and \(k_F\) from the energy measured from that channel's bottom, form the harmonics with their signs, and apply the factor before adding channels. One common factor is wrong if the velocities differ. For numerical safety use \(1-x^2/6\) near zero and \(2xe^{-x}/(1-e^{-2x})\) elsewhere.

At fixed \(\mu\), if harmonics above \(l_m\) are omitted, the omitted current per spin is at most \(A_1x_1\sum_{l>l_m}1/\sinh(lx_1)\), because \(A_l x=A_1x_1\). Bounding the denominators by the first omitted one and summing the geometric series gives

\[
\frac{|\Delta I|}{A_1}\le
\frac{2x_1e^{-(l_m+1)x_1}}
{(1-e^{-x_1})(1-e^{-2(l_m+1)x_1})}.
\]

## A ring in the GaAs regime

Take \(m=0.067\,m_e\), \(L=8.0\) µm, \(k_FL/2\pi=185\) and two spins. The integer makes every \(\cos(lk_FL)\) equal to one. Then \(k_F=0.1453\) nm\(^{-1}\), \(\mu=12.01\) meV and \(v=2.511\times10^5\) m/s. The temperature scale is

\[
T_0=\frac{\hbar v}{\pi k_BL}=76.3\ \text{mK},\qquad x=\frac{lT}{T_0}.
\]

The first amplitude at \(T=0\), including spin, is \(4ev/(\pi L)=6.40\) nA. At 100 mK, \(x_1=100/76.3=1.311\), the factor is 0.762, and \(I_1=6.40\times0.762=4.88\) nA. The second harmonic starts at 3.20 nA and has \(x=2.621\), so it falls to \(3.20\times0.383=1.23\) nA.

| \(T\) (mK) | \(I_1\) (nA) | \(I_2\) (nA) |
|---:|---:|---:|
| 20 | 6.33 | 3.06 |
| 50 | 5.97 | 2.44 |
| 100 | 4.88 | 1.23 |
| 200 | 2.45 | 0.18 |
| 300 | 0.99 | 0.019 |

The factor is one half at \(x=2.177\), or 166 mK for the first harmonic; the second reaches it at half that temperature. At 100 mK, keeping three harmonics leaves an error of at most 1.9% of the zero-temperature first amplitude, by the bound above. This holds at fixed \(\mu\) only. For spinless electrons at fixed \(N\) the same bound applies with \(x_1\) replaced by \(x_1/2\), and it gives about 20%.

Direct level sums for the first three harmonics at these five temperatures differ from the formula by at most \(5\times10^{-7}\) of the envelope. This close agreement is helped by the integer, which removes the first-order correction. With \(k_FL/2\pi=185.1\) the largest difference is \(6.9\times10^{-4}\). The expression for \(\delta I_l\) gives the same size at \(l=1\) and 200 mK: \(\sin(0.2\pi)/1163=5.05\times10^{-4}\), times a thermal fraction of 1.37.

## Where a real ring departs from the model

The mass, Fermi energy and temperatures are rough typical values for GaAs heterostructure rings in a dilution refrigerator. The single channel is less typical: with hard walls it requires a wire narrower than 37 nm at this Fermi energy, and wider rings carry several channels. The assumption of fixed \(\mu\) is also at risk. A disc estimate of the capacitance, about 1.2 fF, gives a charging energy \(e^2/2C\) of about 0.07 meV, roughly \(8\,k_BT\) at 100 mK. An isolated ring holds its electron number in any case; with this charging energy a weakly coupled ring would tend to do so too, except near a charge degeneracy. For non-interacting electrons at fixed \(N\), the first-harmonic factor at 100 mK is 0.932 for 370 spinless electrons and 0.897 for 740 electrons shared between two spins. The latter raises the current from 4.88 to 5.74 nA. This result depends on the total. With 742 electrons, mostly 371 per spin, the first harmonic has nearly the same size but the opposite sign. If the total is odd, the two spins hold numbers of opposite parity, and their first harmonics cancel in the linearized spectrum. The fixed-\(\mu\) table applies to a ring that exchanges electrons with a reservoir, with charging and contact broadening neglected.

Elastic backscattering acts in the other direction. Let one scatterer have transmission amplitude \(t_s\) and reflection amplitudes \(r,r'\). With \(z=e^{ikL}\) and \(\theta=2\pi\phi\), matching the waves after one turn gives the level condition

\[
(1-t_sze^{i\theta})(1-t_sze^{-i\theta})-rr'z^2=0 .
\]

Call the left side \(D(E)\), and take the scattering amplitudes as constant over the thermal window. The levels are the zeros of \(D\), so the flux-dependent part of the level density is \(-(1/\pi)\operatorname{Im}\,d\ln D(E+i0)/dE\). Integrating by parts gives the flux-dependent part of \(\Omega\) as \((1/\pi)\operatorname{Im}\int f\ln D\,dE\). Closing this contour in the upper half plane, where \(f\) has residue \(-k_BT\) at each pole, gives \(-2k_BT\operatorname{Re}\sum_p\ln D(\mu+i\omega_p)\). There \(|z|=e^{-(2p+1)x_1}\), and the leading flux term of \(\ln D\) is \(-2t_sz\cos\theta\). Compared with the clean ring, \(z\) has become \(t_sz\): the first-harmonic envelope is multiplied by \(|t_s|\), and the phase of \(t_s\) shifts the cosine. Corrections are of relative order \(e^{-2x_1}\), about 7% at 100 mK.

For two scatterers with reflection probabilities \(R_1,R_2\), the transmission probability is the product of the two divided by \(|1-\sqrt{R_1R_2}e^{i\alpha}|^2\). The logarithm of this denominator averages to zero over the phase \(\alpha\), so mean logarithms add. If a short length \(dL\) reflects with probability \(dL/\ell_b\), the typical \(|t_s|\) is \(e^{-L/2\ell_b}\). A rough \(\ell_b=10\) µm gives 0.67, which would lower the first-harmonic envelope at 100 mK from 4.88 nA to about 3.3 nA at fixed \(\mu\). Scatterers spread round the ring make \(t_s\) vary with energy over the thermal window. At the complex energies \(\mu+i\omega_p\) this only weakens the interference term in the denominator, whose logarithm still averages to zero, so the typical value is kept. Individual rings can differ from it by tens of percent. The estimate should not be multiplied by the fixed-\(N\) factor, which was obtained for a clean ring.

The other effects sized here are smaller. At fixed \(k_F\), a rough nonparabolicity of 0.6 eV\(^{-1}\) lowers \(v\) by 1.4% and changes the factor at 100 mK from 0.762 to 0.757, if only the 12 meV of motion along the ring is counted. Adding rough confinement energies across the wire and at the heterojunction raises the drop in \(v\) to 2–3% and lowers the factor to about 0.75. The curvature phase \(\beta\) is \(7\times10^{-4}\) rad. One flux quantum needs 0.81 mT, at which the Zeeman splitting is about \(0.002\,k_BT\). Inelastic processes, and interactions within the wire beyond the charging energy, are left out and their effect has not been sized. Most of the values quoted here are in the numerical output.

## Computed values

```
INPUT (rough GaAs ring regime)
effective mass = 0.067 m_e
circumference L = 8.0 um
kF L/(2 pi) = 185, spin factor = 2
DERIVED
kF = 0.1453 1/nm
Fermi energy mu = 12.01 meV
Fermi velocity v = 2.5106e+05 m/s
level spacing h v/L = 0.1298 meV
T scale hbar v/(pi kB L) = 76.30 mK
x at half amplitude = 2.1773
T at half amplitude, l=1 = 166.1 mK
T=0 amplitude l=1: 6.402 nA
T=0 amplitude l=2: 3.201 nA
HARMONICS: T, l, x, x/sinh x, formula, level sum
20 mK, 1, 0.2621, 0.98864, 6.3291 nA, 6.3291 nA
20 mK, 2, 0.5242, 0.95562, 3.0589 nA, 3.0589 nA
50 mK, 1, 0.6553, 0.93186, 5.9656 nA, 5.9656 nA
50 mK, 2, 1.3106, 0.76225, 2.4399 nA, 2.4399 nA
100 mK, 1, 1.3106, 0.76225, 4.8798 nA, 4.8798 nA
100 mK, 2, 2.6212, 0.38323, 1.2267 nA, 1.2267 nA
200 mK, 1, 2.6212, 0.38323, 2.4534 nA, 2.4534 nA
200 mK, 2, 5.2424, 0.05544, 0.1775 nA, 0.1775 nA
300 mK, 1, 3.9318, 0.15425, 0.9875 nA, 0.9875 nA
300 mK, 2, 7.8637, 0.00605, 0.0194 nA, 0.0194 nA
largest error/envelope, example: 5.0e-07
same, kF L/(2 pi)=185.1: 6.9e-04
shift, flux mesh and cutoff doubled: 5.5e-14 nA
NEGLECTED EFFECTS at 100 mK, l=1
rough relative permittivity = 13
disc-estimate capacitance = 1.17 fF
charging e^2/(2C) = 0.068 meV = 7.9 kB T
factor: fixed mu 0.7623
factor: fixed N, spinless 0.9319
factor: fixed N, two spins 0.8969
rough backscattering length = 10 um
typical |t| = 0.670
rough nonparabolicity = 0.6 1/eV
velocity change = -1.41 %
factor with that velocity = 0.7566
curvature phase = 7.4e-04 rad
field for one flux quantum = 0.812 mT
Zeeman splitting/(kB T), rough |g|=0.44: 2.4e-03
one-channel hard-wall width < 37.4 nm
```
